# Rising High-Frequency MOS Capacitance Does Not Prove Minority Generation

Suppose that carriers can enter the inversion layer under a circular gate of radius $a$ in one of two ways. In the first, they are generated everywhere under the gate. The layer then has a conductance $G$ to the bulk and a capacitance $c$, both per unit area. From $G$, $c$ and the angular frequency $\omega$ one can form the number $\omega c/G$, but no length. The capacitance per area therefore cannot depend on the size of the gate.

In the second, they flow in sideways from an inversion layer that continues beyond the gate. The relevant quantities are now a sheet resistance $R$, in ohms per square, and $c$. Since $Rc$ is a time divided by an area, there is a natural length,
$$\ell=\frac{1}{\sqrt{\omega R c}} .$$
When $\ell\ll a$, only a strip of width about $\ell$ along the edge responds. Its share of the gate area is $2\pi a\ell/\pi a^2=2\ell/a$, so the extra capacitance per area must vary as
$$\Delta C\propto \frac{c\,\ell}{a}\propto\frac{1}{a\sqrt{\omega}} .$$
Neither $G$ nor a minority lifetime appears. What remains is to find the prefactor and to see whether it matters in a real structure.

## The belief and its appeal

The belief is this: if the capacitance measured at, say, 1 MHz rises again when a MOS capacitor enters inversion, minority carriers must be generated within a microsecond, so the material or its interface is full of generation centres.

Half of the argument is right. In inversion the capacitance rises towards that of the oxide only if the charge of the inversion layer follows the signal. In an isolated capacitor whose oxide does not leak, that charge must come from generation, and a fast response then needs fast generation. The error is the unstated premise that the capacitor is isolated. Positive charge at the interface of a p-type semiconductor can invert the surface where there is no gate, and electrons already stored there need only move.

## Charges under and beyond the gate

Take a p-type body with acceptor density $N_A$ and a grounded bulk. Let $\psi$ be the band bending, $V_T=kT/q$ and $u=\psi/V_T$. The electron quasi-Fermi level may lie above that of the holes by $qV_F$. With Boltzmann statistics,
$$p=N_Ae^{-u},\qquad n=n_be^{u},\qquad n_b=\frac{n_i^2}{N_A}e^{V_F/V_T}.$$
Poisson's equation is $\psi''=(q/\varepsilon)(N_A+n-p)$. Because $d(\psi'^2)/d\psi=2\psi''$, integration from the neutral bulk, where $n_b\ll N_A$, gives the field $E$:
$$E^2=\frac{2qV_T}{\varepsilon}\left[N_A(e^{-u}+u-1)+n_b(e^u-1)\right].$$
The magnitude of the semiconductor charge is $Q=\varepsilon E$ at the surface. The electron part is $Q_n=q\int n\,dx=qV_T\int n\,du/E$. Under the gate, the drive measured from flat band is $\psi+Q/C_{ox}$. Outside, with no gate and a net interface charge $qN_f$, the condition is $Q=qN_f$.

Now apply a small gate voltage $v_g e^{j\omega t}$ and let $v$ be the change in the layer's quasi-Fermi potential. To first order the charges per area are
$$\delta q_g=C_{gg}v_g-c_mv,\qquad \delta q_l=c_iv-c_mv_g .$$
The same $c_m$ appears twice because both charges are derivatives of one stored co-energy.

In strong inversion these coefficients are simple. The electron density depends exponentially on $\psi$, so the surface potential nearly follows the layer and $\delta\psi\approx v$. The oxide then gives $\delta q_g=C_{ox}(v_g-v)$. The depletion charge has magnitude $qN_AW$, and since the band bending is $qN_AW^2/2\varepsilon$, its derivative is $C_D=\varepsilon/W$. Neutrality requires
$$\delta q_l=C_Dv-C_{ox}(v_g-v).$$
Hence $C_{gg}\approx c_m\approx C_{ox}$ and $c_i\approx C_{ox}+C_D$. Outside the gate the layer capacitance is $c_o\approx C_D$.

If nothing supplies the gated layer, $\delta q_l=0$. Then $v=\alpha v_g$ with $\alpha=c_m/c_i$, and the gate capacitance per area is
$$C_{hf}=C_{gg}-\frac{c_m^2}{c_i}\approx C_{ox}-\frac{C_{ox}^2}{C_{ox}+C_D}=\frac{C_{ox}C_D}{C_{ox}+C_D}.$$
This is the familiar flat high-frequency value.

## Lateral supply with zero generation

Let the gated layer have sheet resistance $R_i$, and let the outer layer, of resistance $R_o$, reach from $r=a$ to $r=b$. The current per unit width is $-\nabla v/R$. Its divergence equals $-j\omega\,\delta q_l$, because charge is conserved and none is generated. Thus
$$\frac{1}{R_i}\nabla^2v=j\omega(c_iv-c_mv_g)\quad(r<a),\qquad \frac{1}{R_o}\nabla^2v=j\omega c_ov\quad(a<r<b).$$
With $\gamma_i^2=j\omega R_ic_i$ and $\gamma_o^2=j\omega R_oc_o$, the solution finite at the centre is
$$v=\alpha v_g+BI_0(\gamma_ir).$$
Outside, $v$ is proportional to
$$F(r)=K_0(\gamma_or)I_1(\gamma_ob)+I_0(\gamma_or)K_1(\gamma_ob).$$
Since $I_0'=I_1$ and $K_0'=-K_1$, this makes $F'(b)=0$: no current crosses the outer rim.

Define the edge admittances of the disc and the annulus,
$$Y_i=\frac{2\pi a\gamma_i}{R_i}\frac{I_1(\gamma_ia)}{I_0(\gamma_ia)},\qquad Y_o=-\frac{2\pi a}{R_o}\frac{F'(a)}{F(a)} .$$
Let $v_a$ be the potential at the gate edge. The outward current is $-Y_i(v_a-\alpha v_g)$ seen from inside and $Y_ov_a$ seen from outside. Equating them gives
$$v_a=\frac{\alpha Y_i}{Y_i+Y_o}v_g,\qquad v_a-\alpha v_g=-\frac{\alpha Y_o}{Y_i+Y_o}v_g .$$
The total gate charge, with $A=\pi a^2$, is
$$q_g=AC_{hf}v_g-c_m\int(v-\alpha v_g)\,dA .$$
The integral is $2\pi aBI_1(\gamma_ia)/\gamma_i$. Using the definition of $Y_i$ and $\gamma_i^2/R_i=j\omega c_i$, it becomes $(v_a-\alpha v_g)Y_i/(j\omega c_i)$. Multiplying $q_g$ by $j\omega/v_g$ gives the gate admittance:
$$Y_G=j\omega AC_{hf}+\alpha^2\frac{Y_iY_o}{Y_i+Y_o}.$$
The measured capacitance per area is $\operatorname{Im}Y_G/(\omega A)$. Its second part, $\Delta C$, is the rise. The two edge admittances act in series: charge must cross the outer layer and then spread under the gate.

At low frequency, $I_1(z)/I_0(z)\to z/2$ gives $Y_i\to j\omega c_iA$. The outer layer moves as a whole, so $Y_o\to j\omega c_oA_o$, where $A_o$ is its area. Therefore
$$\Delta C\to\alpha^2\frac{c_i\,c_oA_o}{c_iA+c_oA_o}.$$
For $c_oA_o\gg c_iA$ this tends to $\alpha^2c_i=c_m^2/c_i$, and the total returns to $C_{gg}\approx C_{ox}$. A large outer layer can thus imitate a full low-frequency curve.

At high frequency the Bessel ratios tend to one and $Y_k\to2\pi a\sqrt{j\omega c_k/R_k}$. With $\sqrt j=(1+j)/\sqrt2$,
$$\Delta C\to\frac{\sqrt2\,\alpha^2g}{a\sqrt\omega},\qquad g=\frac{g_ig_o}{g_i+g_o},\qquad g_k=\sqrt{\frac{c_k}{R_k}} .$$
This is the form required by the dimensional argument, now with its prefactor.

## A silicon carbide example

Consider rough parameters in the regime of p-type 4H-SiC at 300 K: $N_A=10^{16}$ cm$^{-3}$, a 50 nm oxide, $N_f=2\times10^{12}$ cm$^{-2}$, a channel mobility of 20 cm$^2$/Vs, and a gap set to 3.26 eV in the model. The gate radius is 100 µm and the outer layer reaches to 2000 µm.

The outer layer must first be filled. In this model $n_i$ is only $8.5\times10^{-9}$ cm$^{-3}$, so the sample is lit at each bias and then left dark for 100 s. I integrated the Shockley–Read–Hall recombination current over depth, with a lifetime of 1 µs and an initial split of 2.4 V. After 100 s, $V_F\approx1.90$ V remains. The much larger outer layer is taken to set this value under the gate too.

At a drive of 8 V, numerical integration of the electron density gives $2.61\times10^{12}$ cm$^{-2}$ under the gate and $1.66\times10^{12}$ cm$^{-2}$ outside. From $R=1/(\mu Q_n)$, the sheet resistances are 120 and 188 kΩ per square. Differentiating the charges numerically gives, in nF/cm$^2$, $C_{gg}=68.54$, $c_m=68.51$, $c_i=94.56$ and $c_o=26.06$, so $\alpha=0.725$. The isolated capacitance is
$$68.54-\frac{68.51^2}{94.56}\approx18.9\ \text{nF/cm}^2 .$$

At 1 MHz the decay lengths $\sqrt{2/(\omega Rc)}$ are 53 µm under the gate and 81 µm outside, comparable with the gate radius. The full Bessel formula gives $\Delta C=8.5$ nF/cm$^2$, a rise of 45% over the isolated value. The high-frequency limit, with $g_i=8.89\times10^{-7}$, $g_o=3.73\times10^{-7}$ and hence $g=2.63\times10^{-7}$ in units of F$^{1/2}$Ω$^{-1/2}$cm$^{-1}$, gives
$$\frac{\sqrt2\,(0.725)^2(2.63\times10^{-7})}{0.01\sqrt{2\pi\times10^6}}\approx7.8\ \text{nF/cm}^2,$$
about 9% below the full result.

With the outer layer and $V_F$ held fixed, the 1 MHz curve is:

| Drive (V) | Isolated (nF/cm²) | With outer layer (nF/cm²) |
|---:|---:|---:|
| −4 | 68.2 | 68.2 |
| 1.5 | 20.6 | 20.6 |
| 2 | 19.0 | 22.1 |
| 3 | 18.9 | 24.6 |
| 8 | 18.9 | 27.4 |

The minimum lies near 1.65 V, at about 19.9 nF/cm$^2$. Below about 1.6 V the gated surface holds too few electrons to conduct. Above the minimum, $R_i$ falls, $g_i$ grows and the curve rises. Recombination was used only to set the standing value of $V_F$; the equations for the signal contain no generation term.

## The generation that would be inferred

Now remove the outer layer and allow uniform generation instead. Current balance at the layer is $j\omega(c_iv-c_mv_g)+Gv=0$, so
$$v=\frac{j\omega c_m}{j\omega c_i+G}v_g .$$
Insert this in $\delta q_g$ and subtract the isolated response. The supply term per area is
$$\frac{j\omega c_m^2}{c_i}-\frac{(j\omega c_m)^2}{j\omega c_i+G}
=\alpha^2\frac{j\omega c_iG}{j\omega c_i+G}.$$
Its imaginary part divided by $\omega$ is
$$\Delta C=\frac{\alpha^2c_i}{1+(\omega c_i/G)^2}.$$
For any single rise with $0<\Delta C<\alpha^2c_i$, this can be solved for $G$. One capacitance at one frequency therefore cannot distinguish the mechanisms. Here $\omega c_i=0.594$ S/cm$^2$ and $\alpha^2c_i=49.6$ nF/cm$^2$, so the false reading would be
$$G=\frac{0.594}{\sqrt{49.6/8.54-1}}\approx0.27\ \text{S/cm}^2 .$$

Can the semiconductor provide this? Consider first a layer still decaying after illumination. Its charge obeys $c\,dV_F/dt=-J$. In the depletion region recombination peaks near $n=p=n_ie^{V_F/2V_T}$, so approximately $J\propto e^{V_F/mV_T}$ with $m\approx2$. Then $G=dJ/dV_F=J/(mV_T)$, and for constant $c$
$$\frac{d}{dt}\frac1J=-\frac{1}{J^2}\frac{J}{mV_T}\left(-\frac Jc\right)=\frac{1}{mV_Tc},
\qquad G=\frac{c}{t+t_0},$$
where $t_0=c/G(0)$. The time $t_0$ is proportional to the lifetime, but it no longer matters once $t\gg t_0$. Here the split falls by about 0.5 V, so $G(0)$ exceeds the final $G$ by a factor of about $e^{0.5/2V_T}\sim10^4$, and $t_0$ is of order 10 ms. After 100 s the lifetime has therefore dropped out, apart from a weak influence through $c$. A shorter lifetime simply leaves a smaller split after the same wait. With $c=c_o$ and $t=100$ s, $c/t=2.6\times10^{-10}$ S/cm$^2$. Direct differentiation of the recombination integral under the gate gives $2.7\times10^{-10}$ S/cm$^2$. The inferred value is larger by a factor of about $10^9$.

Next suppose that the layer has fully relaxed, $V_F=0$. For one trap level, and for trap occupation that follows the signal quasi-statically, the net rate is
$$U=\frac{np-n_i^2}{\tau_p(n+n_1)+\tau_n(p+p_1)},\qquad n_1p_1=n_i^2 .$$
A small split $\delta V$ changes the numerator by $n_i^2\delta V/V_T$. The denominator can be kept at equilibrium, because the numerator vanishes there. With $np=n_i^2$, the inequality of arithmetic and geometric means gives
$$\tau_pn+\tau_np\ge2n_i\sqrt{\tau_n\tau_p},\qquad
\tau_pn_1+\tau_np_1\ge2n_i\sqrt{\tau_n\tau_p}.$$
Integrating over the depletion width $W$ yields a bound for any trap energy:
$$G\le\frac{qn_iW}{4V_T\sqrt{\tau_n\tau_p}} .$$
At full relaxation $W$ is about 0.57 µm. To reach 0.27 S/cm$^2$, the mean lifetime $\sqrt{\tau_n\tau_p}$ could be no longer than about $3\times10^{-30}$ s. No physical capture process is that fast. Within this model, bulk generation is excluded as the cause.

Interface traps obey the same inequality, with surface recombination velocities $s_n$ and $s_p$ in place of $W/\tau_n$ and $W/\tau_p$:
$$G\le\frac{qn_i\sqrt{s_ns_p}}{4V_T}.$$
Even for velocities of $10^7$ cm/s this is only about $10^{-19}$ S/cm$^2$, so thermal generation through single interface levels of the relaxed layer is excluded too. Neither bound covers generation through a chain of levels, or generation assisted by the field or by tunnelling.

## How to tell the two apart

The first discriminator is frequency. Keep the bias and geometry fixed, and choose $G$ so that both models agree at 1 MHz:

| Frequency | Lateral (nF/cm²) | Generation (nF/cm²) |
|---:|---:|---:|
| 10 kHz | 66.1 | 68.5 |
| 100 kHz | 49.9 | 66.3 |
| 1 MHz | 27.4 | 27.4 |
| 10 MHz | 21.4 | 19.0 |

At 10 MHz the lateral rise is still 2.5 nF/cm$^2$, while the generation rise is 0.1 nF/cm$^2$. The laws behind this are $\omega^{-1/2}$ for diffusion along the layer and $\omega^{-2}$ for a single relaxation.

The second is gate size. At 1 MHz the lateral rise is 4.0 nF/cm$^2$ for a radius of 200 µm and 2.0 nF/cm$^2$ for 400 µm. Uniform generation would give the same rise for both. This comparison needs care, since generation concentrated at the gate perimeter could also scale as $1/a$.

The third is conductance. At 1 MHz the lateral model gives 0.056 S/cm$^2$ and the matched generation model 0.118 S/cm$^2$. Using this difference requires $\alpha$ and $c_i$ to be known and other losses to be small.

The most direct control is to interrupt the outer layer, for instance with a guard ring held in accumulation and grounded for the signal. Any inverted gap between gate and guard still supplies charge. For a 2 µm gap around the 100 µm gate, $A_o/A=0.040$, and the low-frequency formula gives a residual rise of about 0.5 nF/cm$^2$. If a rise well above this survives, lateral supply from beyond the guard is not its cause.

## Where the model meets a real device

An outer layer exists only if the interface charge exceeds the depletion charge. Here $N_AW=3.4\times10^{11}$ cm$^{-2}$, well below $N_f$. Real oxides on SiC vary in the size and even the sign of their net charge, and a patchy layer would not conduct as assumed. Interface trapping can also change the result by lowering the mobility. A mobility of 5 instead of 20 cm$^2$/Vs cuts the rise from 8.5 to 4.0 nF/cm$^2$. This equals the effect of doubling the radius because, while the rim at $b$ is out of reach, the response depends on the combination $\omega Rca^2$. By contrast, traps of density $10^{13}$ eV$^{-1}$cm$^{-2}$ that exchange electrons instantly with the layer, at unchanged free density and mobility, leave the rise at 8.5 nF/cm$^2$.

Other omissions are smaller for these numbers. Setting $V_F=0$ changes the rise to 7.7 nF/cm$^2$. Only about 40% of the acceptors are ionised in the neutral bulk for a rough acceptor energy of 0.20 eV, which shifts the Fermi level by 24 meV. A 10 µm epilayer adds a resistance of 0.3% of the gate reactance. The electron density per area is about 0.2 of the thermal density of two-dimensional states. The classical density right at the gated surface nevertheless exceeds the effective density of states of the conduction band, so Boltzmann statistics fail there locally. This matters little for the rise, because the charge of the layer is set mainly by electrostatics. The fields, 0.44 MV/cm in the oxide and 0.55 MV/cm in the semiconductor at a drive of 8 V, and 1.7 MV/cm in the oxide at −4 V, are well below rough breakdown values of 10 and 3 MV/cm.

Heating does not rescue the inference here. At 573 K, with the gap, depletion width and 1 µs lifetime held fixed, the relaxed-layer bound for bulk traps is $1.2\times10^{-11}$ S/cm$^2$. For interface traps with velocities of $10^7$ cm/s it is about $2\times10^{-6}$ S/cm$^2$. A gap smaller by 0.1 eV would raise either bound by a factor of about three, still far short of 0.27 S/cm$^2$. In a narrow-gap or strongly illuminated device generation may be fast enough, and then the controls above must decide. A rise in capacitance shows that carriers arrive in time; it does not show where they came from.

Numbers in the example were calculated in double precision.
